# Curve of growth of a Voigt line: regimes and transition depths: a numerical check

```python
"""
Curve of growth of a Voigt absorption line.
Result under test: w(tau0, a) = integral of 1 - exp(-tau0 H(a, x)) over x obeys
  linear   w ~ sqrt(pi) tau0
  flat     w ~ 2 sqrt(ln tau0 + gamma_E), leading form 2 sqrt(ln tau0)
  damping  w ~ 2 sqrt(sqrt(pi) a tau0)
x    : detuning / Doppler width Delta, Delta = omega0 b / c, b = sqrt(2kT/M)
a    : Gamma / (2 Delta), Gamma = full Lorentz width in angular frequency
H    : Voigt function with integral sqrt(pi) over x
tau0 : central optical depth that the line would have for a = 0
w    : equivalent width in angular frequency divided by Delta
C    : a tau0 / sqrt(pi), strength of the Lorentz wing, tau ~ C / x^2
Gaussian (cgs) units are used for the physical example.
"""
from functools import lru_cache
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfcx, lambertw, wofz

EULER = float(np.euler_gamma)
ROOT_PI = math.sqrt(math.pi)

# Trapezoidal rule in t, with x = sinh(t), for even integrands on the whole axis
STEP = 0.004
t_grid = np.arange(0.0, 40.0 + STEP / 2, STEP)
x_grid = np.sinh(t_grid)
weights = 2 * STEP * np.cosh(t_grid)
weights[0] *= 0.5


def voigt(a, x):
    return wofz(x + 1j * a).real


@lru_cache(maxsize=None)
def profile(a):
    return voigt(a, x_grid)


def width(tau0, a):
    return float(-np.sum(weights * np.expm1(-tau0 * profile(a))))


def slope(tau0, a):
    h = profile(a)
    return float(tau0 * np.sum(weights * h * np.exp(-tau0 * h)) / width(tau0, a))


def linear_law(tau0):
    return ROOT_PI * tau0


def flat_law(tau0):
    return 2 * math.sqrt(math.log(tau0) + EULER)


def damping_law(tau0, a):
    return 2 * math.sqrt(ROOT_PI * a * tau0)


def core_wing_law(tau0, a):
    edge = math.sqrt(math.log(tau0) + EULER)
    c_wing = a * tau0 / ROOT_PI
    return 2 * (edge * math.exp(-c_wing / edge**2)
                + math.sqrt(math.pi * c_wing) * erf(math.sqrt(c_wing) / edge))


def crossing_depth(a):
    s = ROOT_PI * a
    return float(-lambertw(-s * math.exp(-EULER), k=-1).real / s)


# Physical example: round model parameters, cgs units
e2 = const.e**2 / (4 * math.pi * const.epsilon_0) * 1e9
m_e = const.m_e * 1e3
c = const.c * 1e2
k_B = const.k * 1e7
wavelength = 500e-7
f_osc = 0.5
mass = 20 * const.atomic_mass * 1e3
temperature, hot = 1000.0, 4000.0
gamma_up, nu_coll = 1e8, 1e8
gamma_full = gamma_up + 2 * nu_coll
omega0 = 2 * math.pi * c / wavelength


def line_parameters(T):
    b = math.sqrt(2 * k_B * T / mass)
    delta = omega0 * b / c
    depth_per_column = 2 * math.pi**1.5 * e2 * f_osc / (m_e * c * delta)
    return b, delta, gamma_full / (2 * delta), depth_per_column


b_dop, delta_dop, a_ex, depth_unit = line_parameters(temperature)


def physical_width(column, T):
    _, delta, a, unit = line_parameters(T)
    return delta * width(unit * column, a)


# Random phase jumps: the mean phase factor decays at the collision rate
rng = np.random.default_rng(7)
jump_times = np.cumsum(rng.exponential(1.0, (100000, 25)), axis=1)
jumps = rng.uniform(0, 2 * math.pi, jump_times.shape)
for time in (0.4, 0.8, 1.5):
    mean_factor = np.mean(np.cos(np.sum(jumps * (jump_times < time), axis=1)))
    assert abs(mean_factor - math.exp(-time)) < 0.012  # sampling error

# Voigt function from the decaying dipole correlation
for a in (a_ex, 0.5, 2.0):
    for x in (0.0, 0.7, 2.0, 5.0):
        transform = quad(lambda s: math.cos(x * s) * math.exp(-a * s - s * s / 4),
                         0, 40, limit=400)[0] / ROOT_PI
        assert abs(transform - voigt(a, x)) < 1e-8

# Integrated cross-section of a damped oscillator, in units 4 pi e^2 f/(m c)
damping = 0.01


def oscillator(y):
    return damping * y**2 / ((1 - y**2)**2 + damping**2 * y**2)


strength = (quad(oscillator, 0, 2, points=[0.98, 1.0, 1.02], limit=300)[0]
            + quad(oscillator, 2, np.inf)[0])
assert abs(strength - math.pi / 2) < 1e-6

# Grid integration against adaptive quadrature; slope against finite difference
for tau in (0.5, 100.0, 1e5):
    def absorbed(x):
        return -math.expm1(-tau * float(voigt(a_ex, x)))
    adaptive = 2 * (quad(absorbed, 0, 10, limit=300)[0]
                    + quad(absorbed, 10, 1000, limit=300)[0]
                    + quad(absorbed, 1000, np.inf, limit=300)[0])
    assert abs(adaptive / width(tau, a_ex) - 1) < 1e-6
    d = 1e-4
    numeric = math.log(width(tau * math.exp(d), a_ex)
                       / width(tau * math.exp(-d), a_ex)) / (2 * d)
    assert abs(numeric - slope(tau, a_ex)) < 1e-6

# Weak line: leading term and first saturation correction
for a in (0.0, a_ex, 0.5, 2.0):
    tau = 1e-3
    loss = (1 - width(tau, a) / linear_law(tau)) / tau
    assert abs(loss / (erfcx(math.sqrt(2) * a) / (2 * math.sqrt(2))) - 1) < 1e-3
series = ROOT_PI * math.fsum((-1)**(n - 1) * 2.0**n / (math.factorial(n) * math.sqrt(n))
                             for n in range(1, 45))
assert abs(series - width(2.0, 0.0)) < 1e-10

# Saturated Doppler core: law with its variance correction, and the leading law
leading_errors = []
for tau in (1e4, 1e8, 1e16):
    mean = math.log(tau) + EULER
    corrected = flat_law(tau) * (1 - math.pi**2 / (48 * mean**2))
    assert abs(width(tau, 0.0) / corrected - 1) < 0.2 / mean**3
    leading_errors.append(width(tau, 0.0) / (2 * math.sqrt(math.log(tau))) - 1)
assert leading_errors[0] > leading_errors[1] > leading_errors[2] > 0
assert leading_errors[2] < 0.01

# Damping part: leading law and the coefficient of its first correction
for a in (a_ex, 1.0, 2.0):
    c_wing = 1e4
    tau = c_wing * ROOT_PI / a
    coefficient = 4 * c_wing * (width(tau, a) / damping_law(tau, a) - 1)
    assert abs(coefficient / (1.5 - a * a) - 1) < 0.01

# Black core with Lorentz wings: one formula for the whole saturated curve
core_wing_error = max(abs(core_wing_law(tau, a) / width(tau, a) - 1)
                      for a in (1e-6, 1e-4, a_ex) for tau in np.logspace(1, 8, 60))
assert core_wing_error < 0.05

# The linear and flat laws do not meet
scan = np.exp(np.linspace(-EULER + 1e-6, 6, 200001))
flat_to_linear = float(np.max(2 * np.sqrt(np.log(scan) + EULER) / (ROOT_PI * scan)))
assert abs(flat_to_linear - math.sqrt(2 / math.pi) * math.exp(EULER - 0.5)) < 1e-7
assert flat_to_linear < 1

# First transition: slope one half; the slope stays below one half afterwards
tau1_doppler = brentq(lambda q: slope(q, 0.0) - 0.5, 0.5, 10)
tau1 = brentq(lambda q: slope(q, a_ex) - 0.5, 0.5, 10)
later = np.logspace(math.log10(tau1) + 0.01, 7, 200)
assert max(slope(q, a_ex) for q in later) < 0.5
flattest = minimize_scalar(lambda q: slope(math.exp(q), a_ex),
                           bounds=(math.log(3), math.log(1e5)), method="bounded")
tau_flattest = math.exp(flattest.x)

# Second transition: crossing of the flat and damping laws
excess_limit = math.exp(-1 / math.pi) + float(erf(1 / ROOT_PI))
excess = {}
for a in (a_ex, 1e-4, 1e-6):
    s = ROOT_PI * a
    direct = brentq(lambda q: damping_law(q, a) - flat_law(q), 1 / s, 1e3 / s)
    assert abs(direct / crossing_depth(a) - 1) < 1e-8
    excess[a] = width(direct, a) / flat_law(direct)
deviations = [abs(value / excess_limit - 1) for value in excess.values()]
assert deviations[0] > deviations[1] > deviations[2]
assert deviations[0] < 0.04 and deviations[2] < 0.02
tau2 = crossing_depth(a_ex)
tau2_leading = float(-lambertw(-ROOT_PI * a_ex, k=-1).real / (ROOT_PI * a_ex))
assert abs(damping_law(tau2_leading, a_ex) / (2 * math.sqrt(math.log(tau2_leading))) - 1) < 1e-10
a_limit = math.exp(EULER - 1) / ROOT_PI
gap_below = np.min(ROOT_PI * 0.99 * a_limit * scan - np.log(scan) - EULER)
gap_above = np.min(ROOT_PI * 1.01 * a_limit * scan - np.log(scan) - EULER)
assert gap_below < 0 < gap_above

# Ranges in which each law is within ten per cent of the computed curve
linear_end = brentq(lambda q: linear_law(q) / width(q, a_ex) - 1.1, 0.01, 3)
flat_start = brentq(lambda q: flat_law(q) / width(q, a_ex) - 1.1, 1, 10)
flat_end = brentq(lambda q: flat_law(q) / width(q, a_ex) - 0.9, 10, 1e4)
damping_start = brentq(lambda q: damping_law(q, a_ex) / width(q, a_ex) - 0.9, 100, 1e7)
assert linear_end < flat_start < flat_end < damping_start

# Physical widths: response to the Doppler width in each regime
columns = {"linear": 1e10, "flat": 1e13, "damping": 1e16}
for T in (temperature, hot):
    _, delta, a, unit = line_parameters(T)
    weak = 2 * math.pi**2 * e2 * f_osc * columns["linear"] / (m_e * c)
    tau = unit * columns["linear"]
    predicted = 1 - tau * erfcx(math.sqrt(2) * a) / (2 * math.sqrt(2))
    assert abs(physical_width(columns["linear"], T) / weak - predicted) < tau**2
    strong = 2 * math.pi * math.sqrt(e2 * f_osc * columns["damping"] * gamma_full / (m_e * c))
    assert abs(physical_width(columns["damping"], T) / strong - 1) < 0.01
heat_ratio = {name: physical_width(n, hot) / physical_width(n, temperature)
              for name, n in columns.items()}
_, delta_hot, a_hot, unit_hot = line_parameters(hot)
model_ratio = (delta_hot * core_wing_law(unit_hot * columns["flat"], a_hot)
               / (delta_dop * core_wing_law(depth_unit * columns["flat"], a_ex)))
assert abs(heat_ratio["flat"] / model_ratio - 1) < 0.03
assert heat_ratio["flat"] > 1.5

print(f"wavelength = {wavelength * 1e7:.0f} nm, f = {f_osc}, M = {mass / const.atomic_mass / 1e3:.0f} u")
print(f"temperatures = {temperature:.0f} K and {hot:.0f} K")
print(f"upper-level decay rate = {gamma_up:.1e} s^-1")
print(f"collision rate nu_c = {nu_coll:.1e} s^-1")
print(f"full Lorentz width Gamma = {gamma_full:.1e} s^-1")
print(f"omega0 = {omega0:.4e} s^-1")
print(f"hbar omega0/(kT) at 1000 K = {const.hbar * omega0 / (const.k * temperature):.2f}")
print(f"Doppler speed b = {b_dop:.4e} cm/s")
print(f"Doppler width Delta = {delta_dop:.4e} s^-1")
print(f"damping parameter a = {a_ex:.5f}")
print(f"tau0 per column density = {depth_unit:.4e} cm^2")
print("tau0, w, slope, then law/w: linear, flat, damping")
for tau in (0.01, 0.1, 1.0, 10.0, 100.0, 1e3, 1e4, 1e5, 1e6):
    w = width(tau, a_ex)
    flat = f"{flat_law(tau) / w:.4f}" if math.log(tau) + EULER > 0 else "none"
    print(f"{tau:.0e} {w:.5g} {slope(tau, a_ex):.4f} "
          f"{linear_law(tau) / w:.4g} {flat} {damping_law(tau, a_ex) / w:.4f}")
print("pure Doppler: tau0, w, 2 sqrt(ln tau0), 2 sqrt(ln tau0 + gamma_E)")
for tau in (1e4, 1e8, 1e16):
    print(f"{tau:.0e} {width(tau, 0.0):.5f} {2 * math.sqrt(math.log(tau)):.5f} {flat_law(tau):.5f}")
print(f"largest flat/linear law ratio = {flat_to_linear:.4f}")
print(f"tau1 (slope 1/2), pure Doppler = {tau1_doppler:.4f}")
print(f"tau1 (slope 1/2), example = {tau1:.4f}")
print(f"column density at tau1 = {tau1 / depth_unit:.3e} cm^-2")
print(f"smallest slope = {flattest.fun:.4f} at tau0 = {tau_flattest:.1f}")
print(f"tau2 (flat-damping crossing) = {tau2:.1f}")
print(f"tau2 from leading flat law = {tau2_leading:.1f}")
print(f"column density at tau2 = {tau2 / depth_unit:.3e} cm^-2")
print(f"largest a with a crossing = {a_limit:.4f}")
print(f"limit of w/law at tau2 = {excess_limit:.4f}")
for a, value in excess.items():
    print(f"w/law at tau2 for a = {a:.3e}: {value:.4f}")
print(f"linear law within 10% up to tau0 = {linear_end:.3f}")
print(f"flat law within 10% for tau0 = {flat_start:.2f} to {flat_end:.1f}")
print(f"damping law within 10% from tau0 = {damping_start:.0f}")
print(f"core-wing formula, largest error = {100 * core_wing_error:.2f} %")
for name, n in columns.items():
    w_omega = physical_width(n, temperature)
    w_lambda = wavelength**2 * w_omega / (2 * math.pi * c) * 1e10
    print(f"{name}: N = {n:.0e} cm^-2, tau0 = {depth_unit * n:.4g}")
    print(f"  W = {w_omega:.4e} s^-1 = {w_lambda:.4g} pm; W(4000 K)/W(1000 K) = {heat_ratio[name]:.4f}")
print("all assertions hold")
```

Running it gives:

```
wavelength = 500 nm, f = 0.5, M = 20 u
temperatures = 1000 K and 4000 K
upper-level decay rate = 1.0e+08 s^-1
collision rate nu_c = 1.0e+08 s^-1
full Lorentz width Gamma = 3.0e+08 s^-1
omega0 = 3.7673e+15 s^-1
hbar omega0/(kT) at 1000 K = 28.78
Doppler speed b = 9.1184e+04 cm/s
Doppler width Delta = 1.1458e+10 s^-1
damping parameter a = 0.01309
tau0 per column density = 4.1054e-12 cm^2
tau0, w, slope, then law/w: linear, flat, damping
1e-02 0.017663 0.9965 1.003 none 1.7248
1e-01 0.17127 0.9660 1.035 none 0.5625
1e+00 1.2935 0.7145 1.37 1.1747 0.2355
1e+01 3.4274 0.2125 5.171 0.9903 0.2811
1e+02 5.2619 0.2027 33.68 0.8653 0.5790
1e+03 10.396 0.4080 170.5 0.5263 0.9267
1e+04 30.622 0.4948 578.8 0.2043 0.9949
1e+05 96.387 0.4995 1839 0.0721 0.9995
1e+06 304.66 0.4999 5818 0.0249 0.9999
pure Doppler: tau0, w, 2 sqrt(ln tau0), 2 sqrt(ln tau0 + gamma_E)
1e+04 6.24428 6.06971 6.25701
1e+08 8.71251 8.58386 8.71732
1e+16 12.23238 12.13942 12.23415
largest flat/linear law ratio = 0.8619
tau1 (slope 1/2), pure Doppler = 2.1402
tau1 (slope 1/2), example = 2.2102
column density at tau1 = 5.384e+11 cm^-2
smallest slope = 0.1759 at tau0 = 33.4
tau2 (flat-damping crossing) = 265.4
tau2 from leading flat law = 235.4
column density at tau2 = 6.465e+13 cm^-2
largest a with a crossing = 0.3697
limit of w/law at tau2 = 1.3024
w/law at tau2 for a = 1.309e-02: 1.3329
w/law at tau2 for a = 1.000e-04: 1.3153
w/law at tau2 for a = 1.000e-06: 1.3110
linear law within 10% up to tau0 = 0.283
flat law within 10% for tau0 = 2.44 to 65.5
damping law within 10% from tau0 = 757
core-wing formula, largest error = 2.64 %
linear: N = 1e+10 cm^-2, tau0 = 0.04105
  W = 8.2206e+08 s^-1 = 0.1091 pm; W(4000 K)/W(1000 K) = 1.0070
flat: N = 1e+13 cm^-2, tau0 = 41.05
  W = 5.1056e+10 s^-1 = 6.776 pm; W(4000 K)/W(1000 K) = 1.7237
damping: N = 1e+16 cm^-2, tau0 = 4.105e+04
  W = 7.0817e+11 s^-1 = 93.99 pm; W(4000 K)/W(1000 K) = 1.0038
all assertions hold
```
